# Ligand-field g shifts of a copper centre

Consider a model $\mathrm{Cu^{2+}}$ ($3d^9$) impurity in a gate oxide, at a six-coordinate site elongated along $z$, with its hole in $x^2-y^2$. The excitation energies are $\Delta_1$ to $xy$ and $\Delta_2$ to the pair $xz,yz$, both positive. The assumed parameters are $\Delta_1=$ 12000 cm⁻¹, $\Delta_2=$ 14000 cm⁻¹ and a free-ion spin–orbit constant $\lambda_0=$ −800 cm⁻¹. The model's set readings are $g_\parallel=$ 2.340 and $g_\perp=$ 2.075.

## Wrong attempt

**This attempt is wrong.** It sets

$$\lambda=\lambda_0,\qquad \Delta_2=\Delta_1,$$

and obtains

$$g_\parallel=g_e-\frac{8\lambda_0}{\Delta_1},\qquad g_\perp=g_e-\frac{2\lambda_0}{\Delta_1}.$$

**Wrong answer:** $g_\parallel=$ 2.536, $g_\perp=$ 2.136.

## Symptom

The attempt forces $(g_\parallel-g_e)/(g_\perp-g_e)=4$ for every nonzero $\lambda$. The readings give 4.65. Moreover, the calculated $g_\parallel$ is too large, although its denominator $\Delta_1$ is the right one.

## Faulty line

The first displayed line contains both faults: it omits the covalent reduction of orbital angular momentum and equates two different excitation energies.

## Mended derivation

Let a factor $k$, the same for all directions, multiply every matrix element of $\mathbf L$ (in units of $\hbar$). With $g_e>0$,

$$H=H_{\rm LF}+\mu_B\mathbf B\cdot(k\mathbf L+g_e\mathbf S)+k\lambda_0\,\mathbf L\cdot\mathbf S .$$

Here $\lambda_0>0$ for one electron and $\lambda_0<0$ for one hole. A real orbital singlet $|0\rangle$ has $\langle0|\mathbf L|0\rangle=0$. For spin–orbit and Zeeman energies small against the excitation energies $\Delta_n$, the second-order cross terms between the orbital Zeeman and spin–orbit parts give, along a principal axis $i$,

$$g_i=g_e-2\lambda\sum_n\frac{|\langle n|L_i|0\rangle|^2}{\Delta_n},\qquad \lambda=k^2\lambda_0 .$$

Applying $\mathbf L=-i\,\mathbf r\times\nabla$ to the normalised orbitals gives:

| Ground orbital | $L_z$: squared element | $L_x$, $L_y$: squared element |
|---|---|---|
| $x^2-y^2$ | 4, to $xy$ | 1, to $yz$, $xz$ |
| $xy$ | 4, to $x^2-y^2$ | 1, to $xz$, $yz$ |
| $3z^2-r^2$ | 0 | 3, to $yz$, $xz$ |

With $\Delta_1$ the energy of the state reached by $L_z$ and $\Delta_2$ that of the $xz,yz$ pair, the first two rows give

$$g_\parallel=g_e-\frac{8\lambda}{\Delta_1},\qquad g_\perp=g_e-\frac{2\lambda}{\Delta_2}.$$

The third gives $g_\parallel=g_e$ and $g_\perp=g_e-6\lambda/\Delta_2$.

The same formula covers a cubic $A_2$ ground state of an $F$ term (octahedral $d^3,d^8$; tetrahedral $d^2,d^7$), with $\lambda_0$ now the constant of that term. Each $L_i$ connects $A_2$ to $T_2$ alone, at energy $\Delta$. Cubic symmetry makes each summed squared element $L(L+1)/3=4$, so $g=g_e-8\lambda/\Delta$ is isotropic.

For the copper centre, the parallel reading fixes

$$k^2=\frac{(g_e-g_\parallel)\Delta_1}{8\lambda_0},$$

which is 0.633, so $k=$ 0.796. The perpendicular value then follows without further fitting.

## Size of the error

| | Wrong | Mended | Error |
|---|---|---|---|
| $g_\parallel$ | 2.536 | 2.340 (fitted) | 0.196 |
| $g_\perp$ | 2.136 | 2.075 | 0.061 |

The wrong attempt multiplies the parallel shift by $1/k^2=$ 1.58 and the perpendicular shift by $\Delta_2/(k^2\Delta_1)=$ 1.84.